# Positivity and log-convexity of the imaginary-time Green's function as data tests: a numerical check

```python
# Result under test: for a fermion orbital with annihilator c,
#   g(tau) = -G(tau) = Tr[exp(-(beta-tau)K) c exp(-tau K) c^dagger] / Z
# is positive and log-convex on 0 < tau < beta, with even derivatives >= 0.
# K = H - mu N, Z = Tr exp(-beta K), beta = 1/(k_B T); tau is in 1/eV.
# Spectral form: g(tau) = sum_p A_p exp(-e_p tau) / (1 + exp(-beta e_p)),
# with pole energies e_p (eV) and weights A_p >= 0.
# Model: two-site Hubbard model, solved in its full 16-state Fock space.
from math import comb, factorial
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants

k_boltzmann = physical_constants["Boltzmann constant in eV/K"][0]
hopping, repulsion, mu, temperature = 1.0, 4.0, 0.5, 3000.0
beta = 1.0 / (k_boltzmann * temperature)


def annihilator(mode, modes=4):
    """Jordan-Wigner matrix of one annihilation operator."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    result = np.eye(1)
    for k in range(modes):
        factor = sign if k < mode else lower if k == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


# mode order: site 1 up, site 1 down, site 2 up, site 2 down
ops = [annihilator(k) for k in range(4)]
for i in range(4):
    for j in range(4):
        anti = ops[i] @ ops[j].T + ops[j].T @ ops[i]
        assert np.allclose(anti, np.eye(16) * (i == j))
numbers = [a.T @ a for a in ops]


def grand_hamiltonian(t, u, chem):
    hop = ops[0].T @ ops[2] + ops[1].T @ ops[3]
    inter = numbers[0] @ numbers[1] + numbers[2] @ numbers[3]
    return -t * (hop + hop.T) + u * inter - chem * sum(numbers)


def g_trace(tau, K, left, right):
    """Definition: thermal trace by matrix exponentials (tau may be complex)."""
    top = np.trace(expm(-(beta - tau) * K) @ left @ expm(-tau * K) @ right)
    return top / np.trace(expm(-beta * K))


K = grand_hamiltonian(hopping, repulsion, mu)
c = ops[0]
intervals = 20
grid = np.linspace(0.0, beta, intervals + 1)
h = grid[1] - grid[0]
g = np.array([g_trace(x, K, c, c.T) for x in grid])

# spectral representation from the eigenstates of K
energy, vectors = np.linalg.eigh(K)
element = vectors.T @ c @ vectors
boltz = np.exp(-beta * (energy - energy.min()))
boltz /= boltz.sum()
weight = (element**2 * (boltz[:, None] + boltz[None, :])).ravel()
pole = (energy[None, :] - energy[:, None]).ravel()


def kernel(tau):
    return weight * np.exp(-pole * tau) / (1.0 + np.exp(-beta * pole))


assert abs(weight.sum() - 1.0) < 1e-12
assert np.allclose(g, [kernel(x).sum() for x in grid], atol=1e-11)
occupation = np.trace(expm(-beta * K) @ numbers[0]) / np.trace(expm(-beta * K))
assert abs(g[0] + g[-1] - 1.0) < 1e-11 and abs(g[-1] - occupation) < 1e-11

# derivatives at beta/2 from a contour integral of the defining trace
middle = beta / 2
phases = np.exp(2j * np.pi * np.arange(48) / 48)
circle = np.array([g_trace(middle + z, K, c, c.T) for z in phases])
derivative = [(factorial(k) * np.mean(circle * phases**(-k))).real
              for k in range(7)]
for k in range(7):
    terms = (-pole)**k * kernel(middle)
    assert abs(derivative[k] - terms.sum()) < 1e-7 * np.abs(terms).sum()

# even derivatives as squared matrix norms of repeated commutators
nested = c.copy()
half = expm(-0.5 * (beta - middle) * K), expm(-0.5 * middle * K)
for n in range(4):
    norm2 = np.sum((half[0] @ nested @ half[1])**2) / np.trace(expm(-beta * K))
    assert norm2 > 0 and abs(norm2 / derivative[2 * n] - 1.0) < 1e-7
    nested = K @ nested - nested @ K

# curvature of ln g equals a variance of the pole energy
prob = kernel(middle) / kernel(middle).sum()
mean_pole = np.sum(prob * pole)
variance = np.sum(prob * (pole - mean_pole)**2)
log_curvature = derivative[2] / derivative[0] - (derivative[1] / derivative[0])**2
assert abs(log_curvature - variance) < 1e-8
bound = np.sqrt(occupation * (1 - occupation))
assert g[intervals // 2] <= bound
assert g[1] < g[0] and g[-2] < g[-1]  # the first derivative changes sign

# finite differences of the trace data against their spectral form
for n in (1, 2, 3):
    measured = np.diff(g, 2 * n)
    predicted = [np.sum(kernel(x) * (2 * np.sinh(pole * h / 2))**(2 * n))
                 for x in grid[n:-n]]
    assert np.allclose(measured, predicted, rtol=1e-6, atol=1e-11)
    assert measured.min() > 0


def minima(data):
    """Smallest value, 2nd difference, log-convexity product, 4th difference."""
    product = data[:-2] * data[2:] - data[1:-1]**2
    return np.array([data.min(), np.diff(data, 2).min(),
                     product.min(), np.diff(data, 4).min()])


# data sets with known faults, all judged on the interior grid points
frequencies = 50
omega = (2 * np.arange(frequencies) + 1) * np.pi / beta
g_matsubara = np.array([np.sum(weight / (1j * w - pole)) for w in omega])
wave = np.exp(-1j * np.outer(grid, omega))
cut = -(2 / beta) * (wave @ g_matsubara).real if False else \
    -(2 / beta) * np.real(wave @ g_matsubara)
tail = 0.5 - (2 / beta) * np.real(wave @ (g_matsubara - 1 / (1j * omega)))
linear = np.interp(grid, grid[::2], g[::2])
shift = 3e-4
shifted = g.copy()
shifted[intervals // 2] += shift
inside = slice(1, -1)
sets = {"exact trace": g, "cut Matsubara sum": cut, "sum with tail": tail,
        "linear interpolation": linear, "one shifted point": shifted}
result = {name: minima(data[inside]) for name, data in sets.items()}
assert np.all(result["exact trace"] > 0)
assert result["cut Matsubara sum"][0] > 0 > result["cut Matsubara sum"][1]
assert np.all(result["sum with tail"][:3] > 0)
cut_error = np.abs(cut - g)[inside].max()
tail_error = np.abs(tail - g)[inside].max()
assert tail_error < 1e-3 and tail_error < cut_error
lin = result["linear interpolation"]
assert lin[0] > 0 and lin[1] > -1e-12 and lin[2] < -1e-8
assert np.all(result["one shifted point"][:3] > 0)
assert result["one shifted point"][3] < 0

# exceptions: a single pole gives zero log-curvature, a zero pole a constant
single = grand_hamiltonian(0.0, 0.0, mu)
flat = grand_hamiltonian(0.0, 0.0, 0.0)
g_single = np.array([g_trace(x, single, c, c.T) for x in grid])
g_flat = np.array([g_trace(x, flat, c, c.T) for x in grid])
assert np.abs(g_single[:-2] * g_single[2:] - g_single[1:-1]**2).max() < 1e-12
assert np.diff(g_single, 2).min() > 1e-5
assert np.abs(g_flat - 0.5).max() < 1e-12

# an off-diagonal element has endpoint values of opposite sign
off = np.array([g_trace(x, K, c, ops[2].T) for x in grid])
assert abs(off[0] + off[-1]) < 1e-11 and off[0] * off[-1] < -1e-4

# noise of the test quantities for independent errors, by sampling
rng = np.random.default_rng(7)
noise = rng.standard_normal((200000, 5))
spread = {n: np.diff(noise, 2 * n, axis=1)[:, 0].std() for n in (1, 2)}
for n in (1, 2):
    assert abs(spread[n] / np.sqrt(comb(4 * n, 2 * n)) - 1) < 0.01
sigma = 1e-5
j = intervals // 2
noisy = g[j - 1:j + 2] + sigma * noise[:, :3]
log_spread = (noisy[:, 0] * noisy[:, 2] - noisy[:, 1]**2).std() / sigma
log_formula = np.sqrt(g[j - 1]**2 + g[j + 1]**2 + 4 * g[j]**2)
assert abs(log_spread / log_formula - 1) < 0.01

print(f"hopping {hopping} eV, repulsion {repulsion} eV, mu {mu} eV")
print(f"temperature {temperature:.0f} K, k_B T = {1 / beta:.5f} eV")
print(f"beta = {beta:.5f} 1/eV, grid spacing h = {h:.5f} 1/eV")
print(f"occupation of the orbital n = {occupation:.5f}")
print("main poles: energy (eV), weight")
rounded = np.round(pole, 6)
for e in np.unique(rounded):
    total = weight[rounded == e].sum()
    if total > 0.03:
        print(f"  {e:9.4f}  {total:.4f}")
print("tau/beta, g(tau)")
for k in range(0, intervals + 1, 5):
    print(f"  {grid[k] / beta:.2f}  {g[k]:.6f}")
print(f"g(0) + g(beta) = {g[0] + g[-1]:.6f}")
print(f"bound sqrt(n(1-n)) on g(beta/2) = {bound:.5f}")
print("derivatives of g at beta/2: order, value (eV^order)")
for k in range(1, 7):
    print(f"  {k}  {derivative[k]:+.6f}")
print(f"mean pole energy at beta/2 = {mean_pole:.5f} eV")
print(f"(ln g)'' at beta/2, from trace = {log_curvature:.6f} eV^2")
print(f"variance of pole energy = {variance:.6f} eV^2")
print(f"Matsubara frequencies kept (positive) = {frequencies}")
print(f"highest frequency kept = {omega[-1]:.3f} eV")
print(f"largest interior error, cut sum = {cut_error:.2e}")
print(f"largest interior error, with tail = {tail_error:.2e}")
print(f"shift of the single point at beta/2 = {shift:.1e}")
print("minima: g, 2nd difference, log-convexity product, 4th difference")
for name, values in result.items():
    print(f"  {name}: " + ", ".join(f"{v:+.2e}" for v in values))
print(f"off-diagonal -G12 at 0 and beta: {off[0]:+.5f}, {off[-1]:+.5f}")
print(f"noise factor, 2nd difference: sampled {spread[1]:.3f}, "
      f"formula {np.sqrt(comb(4, 2)):.3f}")
print(f"noise factor, 4th difference: sampled {spread[2]:.3f}, "
      f"formula {np.sqrt(comb(8, 4)):.3f}")
print(f"noise factor, log-convexity at beta/2: sampled {log_spread:.4f}, "
      f"formula {log_formula:.4f}")
print("verified")
```

Running it gives:

```
hopping 1.0 eV, repulsion 4.0 eV, mu 0.5 eV
temperature 3000 K, k_B T = 0.25852 eV
beta = 3.86817 1/eV, grid spacing h = 0.19341 1/eV
occupation of the orbital n = 0.41638
main poles: energy (eV), weight
    -2.3284  0.0435
    -1.5000  0.1017
    -0.3284  0.3245
     0.5000  0.1434
     3.3284  0.2534
     4.5000  0.0597
     5.3284  0.0557
tau/beta, g(tau)
  0.00  0.583622
  0.25  0.189153
  0.50  0.188491
  0.75  0.242182
  1.00  0.416378
g(0) + g(beta) = 1.000000
bound sqrt(n(1-n)) on g(beta/2) = 0.49296
derivatives of g at beta/2: order, value (eV^order)
  1  +0.027998
  2  +0.047181
  3  +0.005303
  4  +0.107862
  5  -0.131728
  6  +0.852630
mean pole energy at beta/2 = -0.14854 eV
(ln g)'' at beta/2, from trace = 0.228248 eV^2
variance of pole energy = 0.228248 eV^2
Matsubara frequencies kept (positive) = 50
highest frequency kept = 80.404 eV
largest interior error, cut sum = 2.02e-02
largest interior error, with tail = 5.34e-05
shift of the single point at beta/2 = 3.0e-04
minima: g, 2nd difference, log-convexity product, 4th difference
  exact trace: +1.81e-01, +1.78e-03, +3.06e-04, +1.40e-04
  cut Matsubara sum: +1.78e-01, -2.27e-02, -7.23e-03, -9.20e-02
  sum with tail: +1.81e-01, +1.77e-03, +3.04e-04, +8.78e-05
  linear interpolation: +1.81e-01, -5.55e-17, -1.46e-03, -5.69e-02
  one shifted point: +1.81e-01, +1.18e-03, +1.93e-04, -1.06e-03
off-diagonal -G12 at 0 and beta: -0.29321, +0.29321
noise factor, 2nd difference: sampled 2.454, formula 2.449
noise factor, 4th difference: sampled 8.371, formula 8.367
noise factor, log-convexity at beta/2: sampled 0.4633, formula 0.4625
verified
```
